# The Slope of the T0 Line in a Dilute Binary Alloy: test program

```python
"""
Result under test: in a dilute binary alloy the line T0(x), on which liquid and
solid of equal composition have equal Gibbs energy, starts with the slope
    m0 = mL * ln(ke) / (ke - 1).
x  : atomic fraction of solute B in solvent A
mL : initial liquidus slope dT/dxL
ke : equilibrium ratio xS/xL (solid over liquid) in the limit x -> 0
Tm, L : melting temperature (K) and latent heat (eV/atom) of pure A
The reference side uses complete non-ideal Gibbs energies: equilibrium from equal
chemical potentials, T0 from equal Gibbs energies, both solved numerically.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants, e as charge
from scipy.optimize import brentq, root

kB = physical_constants["Boltzmann constant in eV/K"][0]

# ---- Gibbs energies per atom (eV); pure liquids are the reference states ----
x, T = sp.symbols("x T", positive=True)
names = "Tm L dc bB sB OL OS AL AS"
# dc: heat capacity of liquid minus solid A (eV/K)
# bB, sB: Gibbs energy of liquid minus solid B at Tm (eV), and its entropy (eV/K)
# OL, OS: symmetric interaction energies; AL, AS: asymmetric ones (eV)
Tm_, L_, dc_, bB_, sB_, OL_, OS_, AL_, AS_ = par = sp.symbols(names)
melt_A = L_*(1 - T/Tm_) + dc_*(T - Tm_ - T*sp.log(T/Tm_))
melt_B = bB_ + sB_*(Tm_ - T)
mixing = kB*T*(x*sp.log(x) + (1 - x)*sp.log(1 - x))
G_liq = mixing + x*(1 - x)*(OL_ + AL_*(1 - 2*x))
G_sol = (mixing - (1 - x)*melt_A - x*melt_B
         + x*(1 - x)*(OS_ + AS_*(1 - 2*x)))


def compiled(expr):
    return sp.lambdify((x, T) + tuple(par), expr, "numpy")


gL, gS = compiled(G_liq), compiled(G_sol)
muA_L = compiled(G_liq - x*sp.diff(G_liq, x))
muA_S = compiled(G_sol - x*sp.diff(G_sol, x))
muB_L = compiled(G_liq + (1 - x)*sp.diff(G_liq, x))
muB_S = compiled(G_sol + (1 - x)*sp.diff(G_sol, x))


def equilibrium(p, xL):
    """Temperature and solid composition in equilibrium with liquid xL."""
    Tm, kTm = p[0], kB*p[0]

    def residual(u):
        temp, xS = Tm + 1000*u[0]*xL, xL*np.exp(u[1])
        return [(muA_L(xL, temp, *p) - muA_S(xS, temp, *p))/(kTm*xL),
                (muB_L(xL, temp, *p) - muB_S(xS, temp, *p))/kTm]

    sol = root(residual, [0.0, p[3]/kTm], tol=1e-12)
    assert np.max(np.abs(residual(sol.x))) < 1e-8
    return Tm + 1000*sol.x[0]*xL, xL*np.exp(sol.x[1])


def equal_energy_T(p, comp):
    """Temperature at which liquid and solid of composition comp match."""
    return brentq(lambda t: gL(comp, t, *p) - gS(comp, t, *p),
                  p[0] - 300, p[0] + 300, xtol=1e-11)


def zero_force_T(p, xL, ratio):
    """Temperature of zero driving force for freezing solid ratio*xL."""
    xS = ratio*xL

    def force(t):
        return ((1 - xS)*(muA_L(xL, t, *p) - muA_S(xS, t, *p))
                + xS*(muB_L(xL, t, *p) - muB_S(xS, t, *p)))
    return brentq(force, p[0] - 300, p[0] + 300, xtol=1e-11)


def dilute_limit(f, h=5e-4):
    """Extrapolate f(x) to x = 0, removing the error linear in x."""
    return 2*f(h/2) - f(h)


def close(a, b, rel=1e-3):
    # 1e-3 covers the quadratic remainder of the extrapolation to x = 0
    return abs(a - b) <= rel*abs(b)


# ---- tests on four non-ideal model alloys ----
alloys = [
    (1685., 0.52, -2e-5, -0.15, 3.0e-4, 0.05, 0.08, 0.01, 0.00),
    (1200., 0.30, 3e-5, -0.50, 2.0e-4, 0.05, 0.25, 0.00, 0.02),
    (933., 0.10, 3e-5, 0.20, 1.5e-4, -0.03, 0.02, 0.00, 0.01),
    (1685., 0.52, 2e-5, -0.03, 3.0e-4, 0.02, 0.03, 0.01, 0.00),
]
print("MODEL ALLOYS (numerical slopes, extrapolated to x=0)")
for number, p in enumerate(alloys, 1):
    Tm, L = p[:2]
    scale = kB*Tm**2/L
    ke = np.exp(dilute_limit(lambda c: np.log(equilibrium(p, c)[1]/c)))
    mL = dilute_limit(lambda c: (equilibrium(p, c)[0] - Tm)/c)

    def solidus_ratio(c):
        temp, xS = equilibrium(p, c)
        return (temp - Tm)/xS

    mS = dilute_limit(solidus_ratio)
    m0 = dilute_limit(lambda c: (equal_energy_T(p, c) - Tm)/c)
    factor = np.log(ke)/(ke - 1)
    assert close(m0/mL, factor)
    assert close(mL, scale*(ke - 1))
    assert close(m0, scale*np.log(ke))
    assert close(mS, mL/ke)
    assert mL > m0 > mS          # T0 lies between liquidus and solidus
    t0 = equal_energy_T(p, 0.01)
    assert gL(0.01, t0 - 1, *p) > gS(0.01, t0 - 1, *p)
    assert gL(0.01, t0 + 1, *p) < gS(0.01, t0 + 1, *p)
    part = np.sqrt(ke)           # a trapping ratio between ke and 1
    m_part = dilute_limit(lambda c: (zero_force_T(p, c, part) - Tm)/c)
    assert close(m_part, -scale*(1 - part + part*np.log(part/ke)))
    print(f"alloy {number}: ke = {ke:.5f}, mL = {mL/100:.3f},"
          f" m0 = {m0/100:.3f} K/at.%")
    print(f"  m0/mL = {m0/mL:.4f}; ln(ke)/(ke-1) = {factor:.4f}")

# ---- worked example: Ge implanted in Si, rough typical parameters ----
Tm, L, ke = 1685.0, 0.52, 0.33
comp = 0.02                      # Ge fraction in the liquid at the interface
sites, depth_nm = 5.0e22, 100.0  # atoms per cm3; melted depth
dose = comp*sites*depth_nm*1e-7
scale = kB*Tm**2/L
mL, m0 = scale*(ke - 1), scale*np.log(ke)
mS = mL/ke
T_liq, T_0, T_sol = (Tm + m*comp for m in (mL, m0, mS))

OL, OS, dc, sB = 0.07, 0.04, -2e-5, 3.2e-4


def si_ge(OL, OS, dc):
    """Full model whose dilute partition ratio at Tm equals ke."""
    return (Tm, L, dc, kB*Tm*np.log(ke) - (OL - OS), sB, OL, OS, 0.0, 0.0)


full = si_ge(OL, OS, dc)
full_liq = equilibrium(full, comp)[0]
full_T0 = equal_energy_T(full, comp)
xL_sol = brentq(lambda c: equilibrium(full, c)[1] - comp, 0.02, 0.12)
full_sol = equilibrium(full, xL_sol)[0]
assert full_liq > full_T0 > full_sol
assert abs(full_T0 - T_0) < 0.5 and abs(full_liq - T_liq) < 0.5

# effects left out of the straight T0 line
shift_inter = full_T0 - equal_energy_T(si_ge(0.0, 0.0, dc), comp)
shift_heat = full_T0 - equal_energy_T(si_ge(OL, OS, 0.0), comp)
mismatch, modulus_GPa = 0.042, 180.0   # strain per unit Ge fraction; biaxial, room-temperature value
strain_eV = modulus_GPa*1e9*(mismatch*comp)**2/(sites*1e6)/charge
shift_strain = -strain_eV*Tm/L
shift_ke = scale*comp*(np.log(1.1*ke) - np.log(ke))

speed, diff_speed, kin = 3.0, 1.0, 15.0   # m/s, m/s, K per (m/s)
ratio = brentq(lambda r: speed*(1 - r) - diff_speed*(r - ke), ke, 1.0)
assert close(ratio, (ke + speed/diff_speed)/(1 + speed/diff_speed), 1e-9)
T_part = Tm - scale*comp*(1 - ratio + ratio*np.log(ratio/ke))
assert abs(zero_force_T(full, comp, ratio) - T_part) < 0.5
undercooling = kin*speed

print("EXAMPLE: Ge in Si, rough inputs")
print(f"melting temperature Tm = {Tm:.0f} K")
print(f"latent heat L = {L:.2f} eV/atom")
print(f"partition ratio ke = {ke:.2f}")
print(f"Ge in liquid at interface = {100*comp:.1f} at.%")
print(f"site density = {sites:.1e} cm^-3")
print(f"melted depth = {depth_nm:.0f} nm")
print(f"dose for uniform filling = {dose:.1e} cm^-2")
print("EXAMPLE: straight lines")
print(f"kB*Tm^2/L = {scale/100:.3f} K/at.%")
print(f"ln(ke) = {np.log(ke):.4f}")
print(f"factor ln(ke)/(ke-1) = {np.log(ke)/(ke - 1):.4f}")
print(f"liquidus slope = {mL/100:.3f} K/at.%")
print(f"T0 slope = {m0/100:.3f} K/at.%")
print(f"solidus slope = {mS/100:.3f} K/at.%")
print(f"liquidus temperature = {T_liq:.2f} K")
print(f"T0 temperature = {T_0:.2f} K")
print(f"solidus temperature = {T_sol:.2f} K")
print(f"T0 below Tm by {Tm - T_0:.2f} K")
print(f"T0 below liquidus by {T_liq - T_0:.2f} K")
print("EXAMPLE: full non-ideal model")
print(f"interaction energy, liquid = {OL:.2f} eV")
print(f"interaction energy, solid = {OS:.2f} eV")
print(f"heat capacity, liquid - solid = {dc:.1e} eV/K")
print(f"melting entropy of Ge = {sB:.1e} eV/K")
print(f"liquidus = {full_liq:.2f} K, T0 = {full_T0:.2f} K")
print(f"solidus = {full_sol:.2f} K")
print(f"T0, full minus straight = {full_T0 - T_0:.3f} K")
print("EXAMPLE: size of neglected effects")
print(f"T0 shift, solute interaction = {shift_inter:.3f} K")
print(f"T0 shift, heat capacity = {shift_heat:.4f} K")
print(f"mismatch = {mismatch:.3f}, modulus = {modulus_GPa:.0f} GPa")
print(f"T0 shift, coherency strain = {shift_strain:.3f} K")
print(f"T0 shift if ke is 10% larger = {shift_ke:.2f} K")
print(f"regrowth speed = {speed:.1f} m/s")
print(f"diffusive speed = {diff_speed:.1f} m/s")
print(f"actual ratio xS/xL at this speed = {ratio:.4f}")
print(f"zero-force temperature there = {T_part:.2f} K")
print(f"  above T0 by {T_part - T_0:.2f} K")
print(f"kinetic coefficient = {kin:.0f} K per (m/s)")
print(f"kinetic undercooling = {undercooling:.0f} K")
print(f"interface temperature = {T_part - undercooling:.0f} K")
print(f"  below T0 by {T_0 - T_part + undercooling:.1f} K")
print("done: every assertion held")
```

Running it gives:

```
MODEL ALLOYS (numerical slopes, extrapolated to x=0)
alloy 1: ke = 0.31012, mL = -3.246, m0 = -5.509 K/at.%
  m0/mL = 1.6971; ln(ke)/(ke-1) = 1.6971
alloy 2: ke = 0.00095, mL = -4.132, m0 = -28.800 K/at.%
  m0/mL = 6.9693; ln(ke)/(ke-1) = 6.9693
alloy 3: ke = 5.70476, mL = 35.292, m0 = 13.062 K/at.%
  m0/mL = 0.3701; ln(ke)/(ke-1) = 0.3701
alloy 4: ke = 0.81334, mL = -0.878, m0 = -0.972 K/at.%
  m0/mL = 1.1069; ln(ke)/(ke-1) = 1.1069
EXAMPLE: Ge in Si, rough inputs
melting temperature Tm = 1685 K
latent heat L = 0.52 eV/atom
partition ratio ke = 0.33
Ge in liquid at interface = 2.0 at.%
site density = 5.0e+22 cm^-3
melted depth = 100 nm
dose for uniform filling = 1.0e+16 cm^-2
EXAMPLE: straight lines
kB*Tm^2/L = 4.705 K/at.%
ln(ke) = -1.1087
factor ln(ke)/(ke-1) = 1.6547
liquidus slope = -3.152 K/at.%
T0 slope = -5.216 K/at.%
solidus slope = -9.553 K/at.%
liquidus temperature = 1678.70 K
T0 temperature = 1674.57 K
solidus temperature = 1665.89 K
T0 below Tm by 10.43 K
T0 below liquidus by 4.13 K
EXAMPLE: full non-ideal model
interaction energy, liquid = 0.07 eV
interaction energy, solid = 0.04 eV
heat capacity, liquid - solid = -2.0e-05 eV/K
melting entropy of Ge = 3.2e-04 eV/K
liquidus = 1678.70 K, T0 = 1674.54 K
solidus = 1665.62 K
T0, full minus straight = -0.029 K
EXAMPLE: size of neglected effects
T0 shift, solute interaction = -0.039 K
T0 shift, heat capacity = 0.0021 K
mismatch = 0.042, modulus = 180 GPa
T0 shift, coherency strain = -0.051 K
T0 shift if ke is 10% larger = 0.90 K
regrowth speed = 3.0 m/s
diffusive speed = 1.0 m/s
actual ratio xS/xL at this speed = 0.8325
zero-force temperature there = 1676.17 K
  above T0 by 1.61 K
kinetic coefficient = 15 K per (m/s)
kinetic undercooling = 45 K
interface temperature = 1631 K
  below T0 by 43.4 K
done: every assertion held
```
